# Choosing the Node Count for Scattering Angles by Gauss-Mehler Quadrature: verification in Python

```python
"""
Classical scattering angle by Gauss-Mehler quadrature.

Result under test: for a repulsive potential V(r), relative energy E and
impact parameter b, with turning point r0, beta = b/r0 and u = r0/r,
    theta = pi - 2 beta * integral_0^1 g(u)/sqrt(1-u^2) du,
    g(u) = [beta^2 + (V(r0)-V(r0/u))/(E(1-u^2))]^(-1/2).
The m-node half-range Gauss-Mehler rule applied to V = k/r has the error
    theta_m - theta = -pi^2 beta (1-beta^2)/(96 m^2) + O(m^-4).
Gauss-Legendre nodes in phi = arccos(u) converge geometrically instead.
Symbols: k = Coulomb strength, a = screening length (infinite: Coulomb).
Hartree atomic units; angles in radians unless labelled otherwise.
"""
import math
import numpy as np
import mpmath as mp
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
k = 50.0
INF = np.inf


def potential(r, a):
    return k / r * np.exp(-r / a)


def turning_point(E, b, a):
    def radial(r):
        return r * r * (1 - potential(r, a) / E) - b * b
    return brentq(radial, b, b + k / E, xtol=1e-18, rtol=1e-15)


def smooth_factor(u, E, b, a, r0):
    drop = potential(r0, a) - potential(r0 / u, a)
    return 1 / np.sqrt((b / r0) ** 2 + drop / (E * (1 - u * u)))


def mehler_nodes(m):
    return np.cos((2 * np.arange(1, m + 1) - 1) * np.pi / (4 * m))


def theta_mehler(m, E, b, a=INF):
    r0 = turning_point(E, b, a)
    g = smooth_factor(mehler_nodes(m), E, b, a, r0)
    return np.pi - np.pi * b / (m * r0) * g.sum()


def theta_legendre(m, E, b, a=INF):
    r0 = turning_point(E, b, a)
    x, weight = np.polynomial.legendre.leggauss(m)
    u = np.cos(np.pi / 4 * (1 + x))
    g = smooth_factor(u, E, b, a, r0)
    return np.pi - 2 * b / r0 * np.pi / 4 * np.dot(weight, g)


def theta_untreated(m, E, b):
    """Midpoint rule in u with the turning-point singularity left in."""
    r0 = turning_point(E, b, INF)
    u = (np.arange(m) + 0.5) / m
    F = 1 - potential(r0 / u, INF) / E - (b * u / r0) ** 2
    return np.pi - 2 * b / r0 * np.mean(1 / np.sqrt(F))


def theta_coulomb(E, b):
    return 2 * math.atan(k / (2 * E * b))


def theta_orbit(E, b, a):
    """Integrate Newton's orbit equation for y = b/r from infinity to infinity."""
    def slope(angle, state):
        w = state[0] / b
        if np.isinf(a):
            dV_dw = k
        elif w < 1e-6:
            dV_dw = 0.0
        else:
            dV_dw = k * math.exp(-1 / (a * w)) * (1 + 1 / (a * w))
        return [state[1], -state[0] - dV_dw / (2 * E * b)]

    def escaped(angle, state):
        return state[0]
    escaped.terminal = True
    escaped.direction = -1
    run = solve_ivp(slope, (0, 4), [0.0, 1.0], method="DOP853", rtol=1e-12,
                    atol=1e-14, max_step=0.02, events=escaped)
    return np.pi - run.t_events[0][0]


def theta_reference(E, b, a):
    """High-precision quadrature of the original integrand with u = 1 - s^2."""
    mp.mp.dps = 25
    Em, bm, am, km = mp.mpf(E), mp.mpf(b), mp.mpf(a), mp.mpf(k)

    def V(r):
        return km / r * mp.exp(-r / am)
    start = mp.mpf(turning_point(E, b, a))
    r0 = mp.findroot(lambda r: 1 - V(r) / Em - (bm / r) ** 2,
                     (start, start * (1 + mp.mpf("1e-6"))))

    def integrand(s):
        u = 1 - s * s
        return 2 * s / mp.sqrt(1 - V(r0 / u) / Em - (bm * u / r0) ** 2)
    cuts = [0, 0.6, 0.9, 0.97, 0.995, 1]
    area = mp.quad(integrand, cuts, method="gauss-legendre")
    return float(mp.pi - 2 * bm / r0 * area)


def leading_error(m, beta):
    return -np.pi ** 2 * beta * (1 - beta ** 2) / (96 * m ** 2)


# Polynomial exactness of the folded rule, and its first failure.
m_poly = 3
for p in range(2 * m_poly + 1):
    rule = np.pi / (2 * m_poly) * np.sum(mehler_nodes(m_poly) ** (2 * p))
    moment = np.pi / 2 * math.comb(2 * p, p) / 4 ** p
    miss = 0 if p < 2 * m_poly else -np.pi / 2 * 2.0 ** (1 - 4 * m_poly)
    assert abs(rule - moment - miss) < 1e-13

# Coulomb case: exact angle against the orbit, and the error law.
E, b = 500.0, 0.05
exact = theta_coulomb(E, b)
r0 = turning_point(E, b, INF)
beta = b / r0
orbit_gap = abs(theta_orbit(E, b, INF) - exact)
assert orbit_gap < 1e-8
for b_test in (0.005, 0.05, 0.5):
    angle = theta_coulomb(E, b_test)
    ratio = b_test / turning_point(E, b_test, INF)
    assert abs(ratio - math.tan((np.pi - angle) / 4)) < 1e-12
    error = theta_mehler(64, E, b_test) - angle
    assert abs(error / leading_error(64, ratio) - 1) < 1e-3

# End correction leaves a fourth-order error.
b_far = 0.5
beta_far = b_far / turning_point(E, b_far, INF)
left = [theta_mehler(m, E, b_far) - leading_error(m, beta_far)
        - theta_coulomb(E, b_far) for m in (16, 32)]
fourth_order_ratio = left[0] / left[1]
assert 15 < fourth_order_ratio < 17

# Leaving the singularity in gives half-order convergence.
raw = [theta_untreated(m, E, b) - exact for m in (64, 256)]
assert abs(raw[0] / raw[1] - 2) < 0.1

# Geometric bound for Gauss-Legendre nodes in phi.
rho = 5.0
circle = rho * np.exp(1j * np.linspace(0, 2 * np.pi, 4001))
phi = np.pi / 4 * (1 + (circle + 1 / circle) / 2)


def legendre_bound(m, beta_value):
    G = np.sqrt(2) * np.cos(phi / 2) / np.sqrt(1 + beta_value ** 2 * np.cos(phi))
    top = np.abs(G).max()
    return (2 * beta_value * np.pi / 4 * 64 / 15 * top
            * rho ** (-2 * m) / (1 - rho ** -2))


for b_test in (0.005, 0.05, 0.5):
    ratio = b_test / turning_point(E, b_test, INF)
    for m in range(2, 9):
        error = abs(theta_legendre(m, E, b_test) - theta_coulomb(E, b_test))
        assert error < legendre_bound(m, ratio) + 1e-13

# Worst angle and the node count for a uniform tolerance.
scan_deg = np.arange(2, 178.5, 0.5)
scan_b = k / (2 * E * np.tan(np.radians(scan_deg) / 2))


def scan_errors(m):
    return np.array([abs(theta_mehler(m, E, x) - theta_coulomb(E, x))
                     for x in scan_b])


errors16 = scan_errors(16)
worst_deg = scan_deg[errors16.argmax()]
assert abs(worst_deg - 60) <= 1
tolerance = 1e-3
worst_coefficient = -leading_error(1, 1 / math.sqrt(3))
predicted_m = math.ceil(math.sqrt(worst_coefficient / tolerance))
found_m = next(m for m in range(1, 40) if scan_errors(m).max() < tolerance)
assert found_m == predicted_m

# Screened potential at low and high energy.
a = 0.2
E_high, b_high = 100 * E, b / 100
cases = [(E, b), (E_high, b_high)]
screened_r0 = [turning_point(e, x, a) for e, x in cases]
screened = [theta_reference(e, x, a) for e, x in cases]
screened_gap = [abs(theta_orbit(e, x, a) - ref)
                for (e, x), ref in zip(cases, screened)]
assert max(screened_gap) < 1e-8
r_low = screened_r0[0]
slope_V = -potential(r_low, a) * (1 / r_low + 1 / a)
g_end = 1 / math.sqrt((b / r_low) ** 2 - r_low * slope_V / (2 * E))
assert abs(smooth_factor(1 - 1e-6, E, b, a, r_low) / g_end - 1) < 1e-5


def screened_error(m, case):
    e, x = cases[case]
    return theta_mehler(m, e, x, a) - screened[case]


coulomb4 = theta_mehler(4, E, b) - exact
coulomb64 = theta_mehler(64, E, b) - exact
assert abs(screened_error(4, 1) / coulomb4 - 1) < 0.1
assert abs(screened_error(64, 0)) < 0.01 * abs(coulomb64)
early = max(abs(screened_error(m, 0)) for m in (7, 8, 9))
late = max(abs(screened_error(m, 0)) for m in range(56, 73, 4))
assert early / late > 8 ** 4

print(f"Coulomb strength k = {k:.1f} hartree bohr")
print(f"Relative energy E = {E:.1f} hartree = {E*HARTREE_EV/1000:.3f} keV")
print(f"Impact parameter b = {b:.4f} bohr")
print(f"Coulomb turning point r0 = {r0:.6f} bohr")
print(f"beta = b/r0 = {beta:.6f} (dimensionless)")
print(f"Exact Coulomb angle = {exact:.8f} rad = {math.degrees(exact):.4f} deg")
print(f"Orbit-equation minus exact, magnitude = {orbit_gap:.1e} rad")
print(f"Error coefficient, m^2*(theta_m-theta) = {leading_error(1,beta):.6f} rad")
print("Coulomb, Gauss-Mehler: m, theta_m (rad), error (rad), predicted (rad)")
for m in (1, 2, 4, 8, 16, 32, 64):
    value = theta_mehler(m, E, b)
    print(f"  {m:3d} {value:.8f} {value-exact:.4e} {leading_error(m,beta):.4e}")
print("Coulomb, end-corrected Gauss-Mehler: m, error (rad)")
for m in (2, 4, 8):
    value = theta_mehler(m, E, b) - leading_error(m, beta)
    print(f"  {m:3d} {value-exact:.3e}")
print(f"At b = {b_far:.1f} bohr, corrected error m=16 / m=32 = "
      f"{fourth_order_ratio:.3f}")
print(f"Untreated midpoint errors, m=64, 256: {raw[0]:.4e}, {raw[1]:.4e} rad")
print("Coulomb, Gauss-Legendre in phi: m, error (rad), bound (rad)")
for m in (2, 3, 4, 5, 6):
    value = theta_legendre(m, E, b)
    print(f"  {m:3d} {value-exact:.3e} {legendre_bound(m,beta):.3e}")
print(f"Worst angle in scan at m=16 = {worst_deg:.1f} deg")
print(f"Largest scan error at m=16 = {errors16.max():.4e} rad")
print(f"Worst-case coefficient = {worst_coefficient:.6f} rad")
print(f"Nodes for error below {tolerance:.3f} rad: predicted {predicted_m}, "
      f"found {found_m}")
print(f"Screening length a = {a:.2f} bohr")
for name, (e, x), turn, ref, gap in zip(("Low", "High"), cases, screened_r0,
                                        screened, screened_gap):
    print(f"{name} energy: E = {e:.0f} hartree, b = {x:.4f} bohr, "
          f"r0 = {turn:.6f} bohr, r0/a = {turn/a:.5f}")
    print(f"  screened angle = {ref:.8f} rad = {math.degrees(ref):.4f} deg; "
          f"orbit gap = {gap:.1e} rad")
print("Gauss-Mehler errors (rad): m, Coulomb, screened low E (oscillates in sign; last entry is accidentally small, near a zero crossing), screened high E")
for m in (4, 8, 16, 32, 64):
    print(f"  {m:3d} {theta_mehler(m,E,b)-exact:.3e} "
          f"{screened_error(m,0):.3e} {screened_error(m,1):.3e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Coulomb strength k = 50.0 hartree bohr
Relative energy E = 500.0 hartree = 13.606 keV
Impact parameter b = 0.0500 bohr
Coulomb turning point r0 = 0.120711 bohr
beta = b/r0 = 0.414214 (dimensionless)
Exact Coulomb angle = 1.57079633 rad = 90.0000 deg
Orbit-equation minus exact, magnitude = 4.4e-16 rad
Error coefficient, m^2*(theta_m-theta) = -0.035278 rad
Coulomb, Gauss-Mehler: m, theta_m (rad), error (rad), predicted (rad)
    1 1.53598407 -3.4812e-02 -3.5278e-02
    2 1.56199810 -8.7982e-03 -8.8196e-03
    4 1.56859264 -2.2037e-03 -2.2049e-03
    8 1.57024518 -5.5115e-04 -5.5122e-04
   16 1.57065853 -1.3780e-04 -1.3781e-04
   32 1.57076188 -3.4451e-05 -3.4451e-05
   64 1.57078771 -8.6128e-06 -8.6129e-06
Coulomb, end-corrected Gauss-Mehler: m, error (rad)
    2 2.133e-05
    4 1.209e-06
    8 7.362e-08
At b = 0.5 bohr, corrected error m=16 / m=32 = 15.979
Untreated midpoint errors, m=64, 256: 5.7861e-02, 2.8935e-02 rad
Coulomb, Gauss-Legendre in phi: m, error (rad), bound (rad)
    2 -9.524e-05 7.734e-03
    3 2.567e-06 3.094e-04
    4 4.168e-09 1.237e-05
    5 -3.513e-10 4.950e-07
    6 1.674e-13 1.980e-08
Worst angle in scan at m=16 = 60.0 deg
Largest scan error at m=16 = 1.5455e-04 rad
Worst-case coefficient = 0.039571 rad
Nodes for error below 0.001 rad: predicted 7, found 7
Screening length a = 0.20 bohr
Low energy: E = 500 hartree, b = 0.0500 bohr, r0 = 0.090949 bohr, r0/a = 0.45474
  screened angle = 1.31319523 rad = 75.2405 deg; orbit gap = 7.6e-14 rad
High energy: E = 50000 hartree, b = 0.0005 bohr, r0 = 0.001202 bohr, r0/a = 0.00601
  screened angle = 1.56826686 rad = 89.8551 deg; orbit gap = 6.4e-14 rad
Gauss-Mehler errors (rad): m, Coulomb, screened low E (oscillates in sign; last entry is accidentally small, near a zero crossing), screened high E
    4 -2.204e-03 9.067e-04 -2.186e-03
    8 -5.511e-04 3.165e-05 -5.363e-04
   16 -1.378e-04 -3.505e-06 -1.265e-04
   32 -3.445e-05 5.970e-08 -2.673e-05
   64 -8.613e-06 -7.105e-15 -4.087e-06
ALL CHECKS PASSED
```
